**Mask error enhancement of a small square hole**

For an opaque thin mask and a hole of width w far below both the resolution and the coherence width, image intensity scales as w⁴ and MEEF = 8·CD/(w·NILS), which is 8/NILS when the printed width CD equals w. MEEF is dCD/dw at fixed threshold with both hole sides changing together, and NILS is CD times the magnitude of d ln I/dx at the printed edge. The program computes the partially coherent image by quadrature and asserts its agreement with a real-space integral for one tilted illumination direction. It also asserts the fourth power, the small-hole MEEF with its first correction, and the general derivative identity against printed widths found by root search. Further assertions cover one-sided errors, the incoherent limit, hole closure, and small holes with blur, defocus or background leakage. For a 16 nm hole at 13.5 nm wavelength, NA 0.33 and σ = 0.5, the output gives a direct MEEF of 4.48 against 5.23 from 8/NILS, an excess of 17%. The excess falls to about 4% at 8 nm, where the MEEF is already 20. The shadow and photon-noise figures are rough estimates, not mask or resist simulations.

## Numerical verification

```python
"""Mask error enhancement factor (MEEF) of a small square hole.

Result under test: for an opaque thin mask and a hole of width w far below the
resolution and the coherence width, intensity scales as w**4 and
MEEF = 8*CD/(w*NILS), hence 8/NILS when the printed width CD equals w.
MEEF = dCD/dw at fixed threshold, both hole sides changing together.
NILS = CD*|d ln(I)/dx| at the printed edge x = CD/2.
exponent = d ln(I)/d ln(w) at a fixed image point.
kappa = 2*pi*NA/wavelength; sigma = source radius / pupil radius.
All lengths are in nm at wafer scale unless stated. Clear-field intensity = 1.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import j1

wavelength, aperture, sigma = 13.5, 0.33, 0.5
wavenumber = 2 * np.pi / wavelength
kappa = wavenumber * aperture


def disc_rule(radius, n_radial, n_angle):
    """Quadrature points and weights for a uniform disc."""
    nodes, weights = np.polynomial.legendre.leggauss(n_radial)
    r = radius * (nodes + 1) / 2
    phi = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    area = np.repeat(radius * weights / 2 * r, n_angle) * 2 * np.pi / n_angle
    return (np.outer(r, np.cos(phi)).ravel(),
            np.outer(r, np.sin(phi)).ravel(), area)


def disc_source(relative_radius, n_radial, n_angle):
    sx, sy, area = disc_rule(relative_radius * kappa, n_radial, n_angle)
    return sx, sy, area / area.sum()


pupil_x, pupil_y, pupil_area = disc_rule(kappa, 12, 32)
default_source = disc_source(sigma, 6, 16)


def image(x, y, width_x, width_y, source=default_source, defocus=0.0, leak=0.0):
    """Abbe image; leak is the background amplitude (used only in focus)."""
    x, y = np.atleast_1d(x), np.atleast_1d(y)
    sx, sy, source_weight = source
    qx = pupil_x[None, :] - sx[:, None]
    qy = pupil_y[None, :] - sy[:, None]
    spectrum = (width_x * width_y * np.sinc(qx * width_x / (2 * np.pi))
                * np.sinc(qy * width_y / (2 * np.pi)))
    axial = np.sqrt(wavenumber**2 - pupil_x**2 - pupil_y**2) - wavenumber
    pupil = pupil_area * np.exp(1j * defocus * axial) / (4 * np.pi**2)
    waves = np.exp(1j * (np.outer(pupil_x, x) + np.outer(pupil_y, y)))
    amplitude = spectrum @ (pupil[:, None] * waves)
    if leak != 0.0:
        background = np.exp(1j * (np.outer(sx, x) + np.outer(sy, y)))
        amplitude = leak * background + (1 - leak) * amplitude
    return source_weight @ np.abs(amplitude)**2


def ideal(x, width):
    return image(x, 0.0, width, width)[0]


def edge_numbers(intensity, width, cd):
    """Exponent, NILS and MEEF from local derivatives of the image."""
    x, step, fraction = cd / 2, 1e-3, 1e-4
    exponent = np.log(intensity(x, width * (1 + fraction))
                      / intensity(x, width * (1 - fraction))) / (2 * fraction)
    nils = -cd * np.log(intensity(x + step, width)
                        / intensity(x - step, width)) / (2 * step)
    return exponent, nils, 2 * exponent * cd / (width * nils)


def printed_cd(width, threshold):
    return 2 * brentq(lambda x: ideal(x, width) - threshold,
                      0.0, 3 / kappa, xtol=1e-13)


def direct_meef(width, cd):
    """Change of printed width found by root search at two mask widths."""
    threshold, change = ideal(cd / 2, width), 1e-5 * width
    return (printed_cd(width + change, threshold)
            - printed_cd(width - change, threshold)) / (2 * change)


def closing_width(width):
    """Mask width at which the image peak drops to the threshold."""
    threshold = ideal(width / 2, width)
    return brentq(lambda w: ideal(0.0, w) - threshold,
                  0.5 * width, width, xtol=1e-13)


def point_spread(r):
    """Amplitude point-spread function of the circular pupil, r > 0."""
    return kappa**2 / (4 * np.pi) * 2 * j1(kappa * r) / (kappa * r)


def hole_rule(width):
    """Real-space quadrature over the square hole."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    hx, hy = np.meshgrid(nodes * width / 2, nodes * width / 2, indexing="ij")
    return hx, hy, np.outer(weights, weights) * width**2 / 4


# Image engine against a real-space integral over the hole, tilted illumination
hole = 16.0
tilt = (0.3 * kappa, 0.2 * kappa)
hx, hy, cell = hole_rule(hole)
real_space = abs(np.sum(cell * point_spread(np.hypot(8.0 - hx, hy))
                        * np.exp(1j * (tilt[0] * hx + tilt[1] * hy))))**2
one_source = (np.array([tilt[0]]), np.array([tilt[1]]), np.array([1.0]))
abbe = image(8.0, 0.0, hole, hole, source=one_source)[0]
assert abs(abbe / real_space - 1) < 1e-8

# Fourth power at the centre and away from it; absolute peak height
small = 2.0
for position in (0.0, 8.0, 15.0):
    slope = np.log(ideal(position, 1.01) / ideal(position, 0.99)) / np.log(1.01 / 0.99)
    assert abs(slope - 4) < 0.01
assert abs(ideal(0.0, 1.0) / (kappa**2 / (4 * np.pi))**2 - 1) < 0.01

# Small-hole MEEF, its first correction, and the small-hole NILS
for width in (2.0, 3.0):
    _, nils_small, _ = edge_numbers(ideal, width, width)
    ratio = direct_meef(width, width) * nils_small / 8
    correction = (kappa * width)**2 * (1 + sigma**2) / 48
    assert abs(ratio - 1) < 0.01
    assert abs((1 - ratio) / correction - 1) < 0.05
    assert abs(nils_small / ((kappa * width)**2 / 4) - 1) < 0.03

# Exact derivative identity for holes that are not small, also with bias
for width, cd in ((16.0, 16.0), (24.0, 24.0), (24.0, 16.0), (12.0, 16.0)):
    assert abs(direct_meef(width, cd) / edge_numbers(ideal, width, cd)[2] - 1) < 1e-5

# A small hole printed much larger than its mask size
_, nils_biased, _ = edge_numbers(ideal, small, 24.0)
assert abs(direct_meef(small, 24.0) * small * nils_biased / (8 * 24.0) - 1) < 0.01


# Only one side of the hole changes: half the exponent and half the MEEF
def one_side(x, width_x):
    return image(x, 0.0, width_x, small)[0]


one_exponent, one_nils, _ = edge_numbers(one_side, small, small)
one_threshold, shift = one_side(small / 2, small), 1e-5 * small
one_roots = [2 * brentq(lambda x: one_side(x, w) - one_threshold, 0.0,
                        3 / kappa, xtol=1e-13) for w in (small - shift, small + shift)]
one_meef = (one_roots[1] - one_roots[0]) / (2 * shift)
assert abs(one_exponent - 2) < 0.01
assert abs(one_meef * one_nils / 4 - 1) < 0.01


# Incoherent limit. The enlarged source is a mathematical stand-in for a
# self-luminous hole; it exceeds the range of real illumination angles.
def wide_source_exponent(width, relative_radius):
    source = disc_source(relative_radius, 60, 160)
    low, high = [image(0.0, 0.0, w, w, source=source)[0]
                 for w in (0.98 * width, 1.02 * width)]
    return np.log(high / low) / np.log(1.02 / 0.98)


def self_luminous_exponent(width):
    """Centre exponent from the real-space integral of |point spread|**2."""
    values = []
    for w in (0.98 * width, 1.02 * width):
        px, py, area = hole_rule(w)
        values.append(np.sum(area * point_spread(np.hypot(px, py))**2))
    return np.log(values[1] / values[0]) / np.log(1.02 / 0.98)


incoherent_small = wide_source_exponent(4.0, 80.0)
incoherent_large = wide_source_exponent(hole, 20.0)
luminous_large = self_luminous_exponent(hole)
# the finite source leaves a tail of a few hundredths in the exponent
assert abs(incoherent_small - 2) < 0.08
assert abs(incoherent_large - luminous_large) < 0.08
luminous_correction = 2 - self_luminous_exponent(4.0)
assert abs(luminous_correction / ((kappa * 4.0)**2 / 12) - 1) < 0.05

# Finite mask error and closure of a small hole
small_threshold = ideal(small / 2, small)
reduced = small * (1 - 0.0008)
predicted_cd = np.sqrt(small**2 + 64 / kappa**2 * np.log(reduced / small))
assert abs(printed_cd(reduced, small_threshold) / predicted_cd - 1) < 0.02
small_closure = np.log(small / closing_width(small))
assert abs(small_closure / ((kappa * small)**2 / 64) - 1) < 0.03

# Neglected effects, with rough typical inputs
leak_intensity, defocus, blur = 0.02, 40.0, 4.0
absorber_height, chief_angle, reduction = 60.0, 6.0, 4.0
shadow = 2 * absorber_height * np.tan(np.radians(chief_angle)) / reduction
leak_amplitude = np.sqrt(leak_intensity)
gauss_x, gauss_w = np.polynomial.hermite_e.hermegauss(12)
gauss_w = gauss_w / gauss_w.sum()
blur_x, blur_y = np.meshgrid(blur * gauss_x, blur * gauss_x, indexing="ij")
blur_weight = np.outer(gauss_w, gauss_w).ravel()


def leak_plus(x, w):
    return image(x, 0.0, w, w, leak=leak_amplitude)[0]


def leak_minus(x, w):
    return image(x, 0.0, w, w, leak=-leak_amplitude)[0]


def defocused(x, w):
    return image(x, 0.0, w, w, defocus=defocus)[0]


def blurred(x, w):
    return blur_weight @ image(x + blur_x.ravel(), blur_y.ravel(), w, w)


def shadowed(x, w):
    return image(x, 0.0, w - shadow, w)[0]


assert abs(edge_numbers(blurred, small, small)[0] - 4) < 0.01
assert abs(edge_numbers(defocused, small, small)[0] - 4) < 0.01
assert abs(edge_numbers(leak_plus, small, small)[0]) < 0.5

# Worked example
exponent, nils, meef_local = edge_numbers(ideal, hole, hole)
meef = direct_meef(hole, hole)
threshold = ideal(hole / 2, hole)
peak = ideal(0.0, hole)
closing_error = hole - closing_width(hole)
assert 8 / nils > meef

photon_energy = constants.h * constants.c / (wavelength * 1e-9)
edge_dose, absorbed_fraction = 10.0, 0.2          # mJ/cm2, dimensionless
joule_per_nm2 = edge_dose * 1e-3 / 1e14
photons = joule_per_nm2 * hole**2 * absorbed_fraction / photon_energy
dose_noise = 1 / np.sqrt(photons)
cd_noise = 2 * hole * dose_noise / nils

print(f"wavelength {wavelength} nm, NA {aperture}, sigma {sigma}")
print(f"photon energy {photon_energy / constants.e:.2f} eV")
print(f"kappa {kappa:.5f} 1/nm; wavelength/NA {wavelength / aperture:.2f} nm")
print(f"hole width = printed width {hole:.1f} nm; kappa*w {kappa * hole:.4f}")
print(f"w*NA/wavelength {hole * aperture / wavelength:.4f}")
print(f"peak intensity {peak:.5f}, threshold {threshold:.5f} (clear field 1)")
print(f"small-hole peak formula {(kappa * hole)**4 / (16 * np.pi**2):.5f}")
print(f"threshold/peak {threshold / peak:.4f}")
print(f"exponent at edge {exponent:.4f}")
print(f"exponent with first correction {4 - (kappa * hole)**2 * (1 + sigma**2) / 12:.4f}")
print(f"NILS {nils:.4f}; small-hole NILS {(kappa * hole)**2 / 4:.4f}")
print(f"MEEF direct {meef:.4f}; from identity {meef_local:.4f}")
print(f"8/NILS {8 / nils:.4f}; excess over direct {100 * (8 / nils / meef - 1):.1f} %")
print(f"small-hole MEEF 32/(kappa*w)^2 {32 / (kappa * hole)**2:.4f}")
print("w=CD (nm), exponent, NILS, direct MEEF, 8/NILS:")
for width in (2.0, 4.0, 8.0, 12.0, 16.0, 20.0, 24.0):
    e, s, _ = edge_numbers(ideal, width, width)
    print(f"  {width:4.1f} {e:.4f} {s:.4f} {direct_meef(width, width):.3f} {8 / s:.3f}")
for error in (-0.5, 0.5):
    print(f"mask error {error:+.1f} nm: printed CD {printed_cd(hole + error, threshold):.3f} nm")
print(f"mask shrinkage that closes hole {closing_error:.3f} nm")
print(f"small-hole closing law {hole * (1 - np.exp(-(kappa * hole)**2 / 64)):.3f} nm")
print(f"linear closing estimate w/MEEF {hole / meef:.3f} nm")
print("printed CD 16 nm; mask width (nm), NILS, MEEF, 8*CD/(w*NILS):")
for width in (12.0, 16.0, 20.0, 24.0):
    _, s, _ = edge_numbers(ideal, width, hole)
    print(f"  {width:4.1f} {s:.4f} {direct_meef(width, hole):.3f} {8 * hole / (width * s):.3f}")
print(f"one-sided small hole: exponent {one_exponent:.4f}, MEEF*NILS {one_meef * one_nils:.4f}")
print(f"incoherent exponent, w 4 nm, source radius 80 pupils: {incoherent_small:.4f}")
print(f"incoherent exponent, w 16 nm, source radius 20 pupils: {incoherent_large:.4f}")
print(f"self-luminous exponent, w 16 nm, real-space integral: {luminous_large:.4f}")
print(f"leak intensity {100 * leak_intensity:.1f} %, defocus {defocus:.0f} nm, blur std {blur:.1f} nm")
print(f"absorber {absorber_height:.0f} nm, angle {chief_angle:.0f} deg, reduction {reduction:.0f}")
print(f"geometric shadow at wafer scale {shadow:.3f} nm")
print("neglected effect: exponent, NILS, MEEF at w=CD=16 nm")
for label, model in (("leak in phase", leak_plus), ("leak opposite phase", leak_minus),
                     ("defocus", defocused), ("resist blur", blurred),
                     ("absorber shadow", shadowed)):
    e, s, m = edge_numbers(model, hole, hole)
    print(f"  {label}: {e:.4f}, {s:.4f}, {m:.4f}")
print(f"TM overlap of opposite marginal rays {np.cos(2 * np.arcsin(aperture)):.4f}")
print(f"edge dose {edge_dose:.1f} mJ/cm2, absorbed fraction {absorbed_fraction:.2f}")
print(f"clear-field dose needed {edge_dose / threshold:.1f} mJ/cm2")
print(f"absorbed photons in w^2 {photons:.1f}; dose noise {100 * dose_noise:.2f} %")
print(f"photon-noise CD standard deviation {cd_noise:.3f} nm")
print("tests ok")
```

Running it gives:

```
wavelength 13.5 nm, NA 0.33, sigma 0.5
photon energy 91.84 eV
kappa 0.15359 1/nm; wavelength/NA 40.91 nm
hole width = printed width 16.0 nm; kappa*w 2.4574
w*NA/wavelength 0.3911
peak intensity 0.16904, threshold 0.11670 (clear field 1)
small-hole peak formula 0.23094
threshold/peak 0.6904
exponent at edge 3.4243
exponent with first correction 3.3709
NILS 1.5284; small-hole NILS 1.5097
MEEF direct 4.4810; from identity 4.4810
8/NILS 5.2343; excess over direct 16.8 %
small-hole MEEF 32/(kappa*w)^2 5.2990
w=CD (nm), exponent, NILS, direct MEEF, 8/NILS:
   2.0 3.9902 0.0236 338.192 339.022
   4.0 3.9608 0.0945 83.846 84.675
   8.0 3.8455 0.3792 20.280 21.095
  12.0 3.6613 0.8571 8.543 9.334
  16.0 3.4243 1.5284 4.481 5.234
  20.0 3.1658 2.3812 2.659 3.360
  24.0 2.9395 3.3746 1.742 2.371
mask error -0.5 nm: printed CD 13.505 nm
mask error +0.5 nm: printed CD 18.053 nm
mask shrinkage that closes hole 1.633 nm
small-hole closing law 1.441 nm
linear closing estimate w/MEEF 3.571 nm
printed CD 16 nm; mask width (nm), NILS, MEEF, 8*CD/(w*NILS):
  12.0 1.5683 6.243 6.801
  16.0 1.5284 4.481 5.234
  20.0 1.4723 3.388 4.347
  24.0 1.3970 2.634 3.818
one-sided small hole: exponent 1.9951, MEEF*NILS 3.9902
incoherent exponent, w 4 nm, source radius 80 pupils: 1.9887
incoherent exponent, w 16 nm, source radius 20 pupils: 1.5472
self-luminous exponent, w 16 nm, real-space integral: 1.5203
leak intensity 2.0 %, defocus 40 nm, blur std 4.0 nm
absorber 60 nm, angle 6 deg, reduction 4
geometric shadow at wafer scale 3.153 nm
neglected effect: exponent, NILS, MEEF at w=CD=16 nm
  leak in phase: 2.3292, 1.0949, 4.2547
  leak opposite phase: 5.1235, 2.0781, 4.9309
  defocus: 3.4282, 1.5136, 4.5297
  resist blur: 3.4339, 1.3283, 5.1705
  absorber shadow: 3.9615, 1.5739, 5.0340
TM overlap of opposite marginal rays 0.7822
edge dose 10.0 mJ/cm2, absorbed fraction 0.20
clear-field dose needed 85.7 mJ/cm2
absorbed photons in w^2 348.0; dose noise 5.36 %
photon-noise CD standard deviation 1.122 nm
tests ok
```
